**Thermal stress in equal oxide scales on a metal sheet**

The program tests \(\sigma_{ox}=M_{ox}(\alpha_m-\alpha_{ox})\Delta T/[1+2h_{ox}M_{ox}/(h_mM_m)]\), where \(h_{ox}\) is the oxide thickness on one face, \(h_m\) the whole metal thickness, \(M=E/(1-\nu)\) the biaxial modulus, \(\alpha\) the mean expansion coefficient and \(\Delta T\) the temperature change. It asserts that the centre stresses of a finite-element disc with a free rim agree with the formula, for 2.0 µm and for 12.5 µm of oxide per face on 50 µm of metal. A layered-plate calculation that permits bending is asserted to stay flat for equal faces, to give the thin-oxide coefficients 2 (both faces) and 4 (one face), and to reach the thick-oxide limit. Further assertions cover the oxide thickness for a 5 % overestimate, the width of the edge zone, and the rule that only cooling after the end of free metal creep counts. For the FeCrAl foil with rough material data, the output shows an oxide stress of −2.80 GPa, against −3.17 GPa for a thick substrate. If the same mean expansion coefficients are kept for the cooling below 700 °C, free creep of the metal down to that assumed temperature would reduce the compression to 1.94 GPa, a larger change than the finite-thickness correction.

## Program and output

```python
"""
Thermal stress in the oxide on a metal sheet oxidised equally on both faces.

Result under test:
    s_ox = M_ox (a_m - a_ox) dT / (1 + 2 h_ox M_ox / (h_m M_m))
h_ox: oxide thickness on ONE face; h_m: whole metal thickness;
M = E/(1-nu): biaxial modulus; a: mean thermal expansion coefficient;
dT: final minus oxidation temperature; tension is positive.
Lengths are in micrometres, stresses in GPa, so force per width is in kN/m.
"""
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Rough typical values: alumina scale on a FeCrAl foil
E_ox, nu_ox, a_ox = 380.0, 0.24, 8.5e-6
E_m, nu_m, a_m = 210.0, 0.30, 15.0e-6
h_m, h_ox = 50.0, 2.0
T_hot, T_end = 1000.0, 25.0
dT = T_end - T_hot
M_ox, M_m = E_ox / (1 - nu_ox), E_m / (1 - nu_m)


def formula(oxide, metal=h_m, change=dT, expansion_difference=a_m - a_ox):
    thick = M_ox * expansion_difference * change
    return thick / (1 + 2 * oxide * M_ox / (metal * M_m))


def graded(length, first, largest):
    """Distances from 0 to length, with steps growing from the first."""
    points, step = [0.0], first
    while points[-1] < length:
        points.append(points[-1] + step)
        step = min(1.12 * step, largest)
    return np.array(points) * length / points[-1]


def stiffness(E, nu):
    """Isotropic Hooke matrix for strains rr, tt, zz, rz."""
    lam = E * nu / ((1 + nu) * (1 - 2 * nu))
    mu = E / (2 * (1 + nu))
    D = np.zeros((4, 4))
    D[:3, :3] = lam
    D[:3, :3] += 2 * mu * np.eye(3)
    D[3, 3] = mu
    return D


def strain_matrix(r0, width, height, s, t):
    """Strain-displacement matrix of a rectangular ring element."""
    N = np.array([(1-s)*(1-t), s*(1-t), s*t, (1-s)*t])
    Nr = np.array([-(1-t), 1-t, t, -t]) / width
    Nz = np.array([-(1-s), -s, s, 1-s]) / height
    r = r0 + s * width
    B = np.zeros((4, 8))
    B[0, 0::2] = Nr
    B[1, 0::2] = N / r
    B[2, 1::2] = Nz
    B[3, 0::2] = Nz
    B[3, 1::2] = Nr
    return B, r


def solve_disc(oxide, radius=500.0):
    """Upper half of an oxidised disc with a free rim, by finite elements."""
    rad = (radius - graded(radius, oxide / 8, 20.0))[::-1]
    rad[0] = 0.0
    metal_z = (h_m / 2 - graded(h_m / 2, oxide / 8, 2.0))[::-1]
    metal_z[0] = 0.0
    z = np.r_[metal_z, h_m / 2 + np.linspace(0, oxide, 9)[1:]]
    nr, nz, n_metal = len(rad), len(z), len(metal_z) - 1
    D_metal, D_oxide = stiffness(E_m, nu_m), stiffness(E_ox, nu_ox)
    free_metal = a_m * dT * np.array([1, 1, 1, 0])
    free_oxide = a_ox * dT * np.array([1, 1, 1, 0])
    gauss = [0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3)]
    rows, cols, vals = [], [], []
    load = np.zeros(2 * nr * nz)
    elements = []
    for j in range(nz - 1):
        is_oxide = j >= n_metal
        D = D_oxide if is_oxide else D_metal
        free = free_oxide if is_oxide else free_metal
        b = z[j+1] - z[j]
        for i in range(nr - 1):
            a = rad[i+1] - rad[i]
            n = j * nr + i
            nodes = np.array([n, n + 1, n + nr + 1, n + nr])
            dof = np.column_stack([2 * nodes, 2 * nodes + 1]).ravel()
            K = np.zeros((8, 8))
            for s in gauss:
                for t in gauss:
                    B, r = strain_matrix(rad[i], a, b, s, t)
                    weight = r * a * b / 4
                    K += weight * B.T @ D @ B
                    load[dof] += weight * B.T @ D @ free
            rows.append(np.repeat(dof, 8))
            cols.append(np.tile(dof, 8))
            vals.append(K.ravel())
            elements.append((i, j, a, b, dof, D, free))
    size = 2 * nr * nz
    K_all = coo_matrix((np.concatenate(vals),
                        (np.concatenate(rows), np.concatenate(cols))),
                       shape=(size, size)).tocsr()
    on_axis = 2 * np.arange(nz) * nr
    on_midplane = 2 * np.arange(nr) + 1
    keep = np.setdiff1d(np.arange(size), np.r_[on_axis, on_midplane])
    u = np.zeros(size)
    u[keep] = spsolve(K_all[keep][:, keep].tocsc(), load[keep])
    oxide_stress, metal_stress = np.zeros(nr - 1), np.zeros(nr - 1)
    for i, j, a, b, dof, D, free in elements:
        B, _ = strain_matrix(rad[i], a, b, 0.5, 0.5)
        radial = (D @ (B @ u[dof] - free))[0]
        if j >= n_metal:
            oxide_stress[i] += radial * b / oxide
        else:
            metal_stress[i] += radial * b / (h_m / 2)
    return radius - (rad[1:] + rad[:-1]) / 2, oxide_stress, metal_stress


def plate(layers):
    """Free layered plate that may stretch and bend.
    layers: (thickness, biaxial modulus, free strain), bottom to top.
    Returns the mean stress in each layer and the curvature."""
    bottom = -sum(layer[0] for layer in layers) / 2
    K, f, middles = np.zeros((2, 2)), np.zeros(2), []
    for h, M, free in layers:
        top = bottom + h
        I0, I1, I2 = [(top**k - bottom**k) / k for k in (1, 2, 3)]
        K += M * np.array([[I0, I1], [I1, I2]])
        f += M * free * np.array([I0, I1])
        middles.append((top + bottom) / 2)
        bottom = top
    stretch, curvature = np.linalg.solve(K, f)
    stresses = [M * (stretch + curvature * mid - free)
                for (h, M, free), mid in zip(layers, middles)]
    return np.array(stresses), curvature


def oxidised(lower, upper, change=dT, metal_creep=0.0):
    """Plate with the given oxide thicknesses; zero means a bare face."""
    layers = [(lower, M_ox, a_ox * change),
              (h_m, M_m, a_m * change + metal_creep),
              (upper, M_ox, a_ox * change)]
    return plate([layer for layer in layers if layer[0] > 0])


def cool_with_creep(slack_down_to):
    """Cool in steps; the metal creeps to zero stress while it is hot."""
    creep = 0.0
    for T in np.linspace(T_hot, T_end, 40):
        change = T - T_hot
        if T >= slack_down_to - 1e-9:
            creep = (a_ox - a_m) * change
        stress = oxidised(h_ox, h_ox, change, creep)[0][0]
    return stress


thick = M_ox * (a_m - a_ox) * dT
s_ox = formula(h_ox)
s_m = -2 * h_ox * s_ox / h_m
divisor = thick / s_ox

# Full elasticity of a finite disc against the formula. The tolerances
# allow for the small influence of the rim on a disc of finite radius.
depth, fe_ox, fe_m = solve_disc(h_ox)
assert abs(fe_ox[0] / s_ox - 1) < 2e-3
assert abs(fe_m[0] / s_m - 1) < 5e-3
thick_oxide = 12.5
_, fe_ox_thick, _ = solve_disc(thick_oxide)
assert abs(fe_ox_thick[0] / formula(thick_oxide) - 1) < 5e-3

# The oxide stress, averaged over the oxide thickness, falls off at the
# rim; it is off by over 5 % only within one metal thickness of the rim
disturbed = np.abs(fe_ox / fe_ox[0] - 1) > 0.05
edge_zone = depth[disturbed].max()
assert abs(fe_ox[-1]) < 0.5 * abs(fe_ox[0])
assert edge_zone < h_m

# A plate that is free to bend stays flat when both faces are equal
both, curvature_both = oxidised(h_ox, h_ox)
one, curvature_one = oxidised(h_ox, 0.0)
assert abs(curvature_both) < 1e-9 * abs(curvature_one)
assert np.allclose(both, [s_ox, s_m, s_ox], rtol=1e-9)

# Limit of very thick oxide: the metal takes up the whole mismatch
limit_metal = M_m * (a_ox - a_m) * dT
assert abs(oxidised(1e6, 1e6)[0][1] / limit_metal - 1) < 1e-3

# First-order coefficients for thin oxide: 2 on both faces, 4 on one face
thin = 0.02
ratio = thin * M_ox / (h_m * M_m)
coefficient_two = (thick / oxidised(thin, thin)[0][0] - 1) / ratio
coefficient_one = (thick / oxidised(thin, 0.0)[0][0] - 1) / ratio
assert abs(coefficient_two - 2) < 1e-3
assert abs(coefficient_one - 4) < 0.04   # second-order terms remain

# Oxide thickness at which the thick-substrate value is 5 % too large
h_five = 0.05 * h_m * M_m / (2 * M_ox)
assert abs(thick / oxidised(h_five, h_five)[0][0] - 1.05) < 1e-6

# Creep of the hot metal: only the cooling after it stops counts
T_lock = 700.0
s_creep = cool_with_creep(T_lock)
assert abs(s_creep / formula(h_ox, change=T_end - T_lock) - 1) < 1e-9
s_m_lock = oxidised(h_ox, h_ox, T_lock - T_hot)[0][1]

# Sizes of other neglected effects, from rough inputs
growth = -0.3
expansion_error = 0.5e-6
s_expansion = formula(h_ox, expansion_difference=a_m - a_ox + expansion_error)
volume_ratio = 1.28
metal_left = h_m - 2 * h_ox / volume_ratio
s_consumed = formula(h_ox, metal=metal_left)
unequal, curvature_unequal = oxidised(1.9, 2.1)


def percent(value):
    return 100 * (abs(value / s_ox) - 1)


print("INPUTS (material data are rough typical values)")
print(f"Young's modulus, alumina: {E_ox:.0f} GPa")
print(f"Poisson's ratio, alumina: {nu_ox:.2f}")
print(f"Young's modulus, FeCrAl: {E_m:.0f} GPa")
print(f"Poisson's ratio, FeCrAl: {nu_m:.2f}")
print(f"Mean expansion, alumina: {a_ox*1e6:.1f} 1e-6/K")
print(f"Mean expansion, FeCrAl: {a_m*1e6:.1f} 1e-6/K")
print(f"Metal thickness: {h_m:.0f} um")
print(f"Oxide thickness per face: {h_ox:.1f} um")
print(f"Oxidation temperature: {T_hot:.0f} C")
print(f"Final temperature: {T_end:.0f} C")
print("RESULTS")
print(f"Temperature change: {dT:.0f} K")
print(f"Biaxial modulus, alumina: {M_ox:.1f} GPa")
print(f"Biaxial modulus, FeCrAl: {M_m:.1f} GPa")
print(f"Mismatch strain: {(a_m-a_ox)*dT*100:.4f} %")
print(f"Thick-substrate oxide stress: {thick:.3f} GPa")
print(f"Divisor: {divisor:.4f}")
print(f"Oxide stress: {s_ox:.3f} GPa = {s_ox*1000:.0f} MPa")
print(f"Metal stress: {s_m:.4f} GPa = {s_m*1000:.0f} MPa")
print(f"Force per width, both oxides: {2*h_ox*s_ox:.2f} kN/m")
print(f"Force per width, metal: {h_m*s_m:.2f} kN/m")
print(f"Oxide per face for 5 % overestimate: {h_five:.2f} um")
print("CHECKS BY OTHER ROADS")
print(f"Disc centre, oxide stress: {fe_ox[0]:.3f} GPa")
print(f"Disc centre, metal stress: {fe_m[0]:.4f} GPa")
print(f"Thick-oxide test, oxide per face: {thick_oxide:.1f} um")
print(f"Thick-oxide test, formula: {formula(thick_oxide):.3f} GPa")
print(f"Thick-oxide test, disc centre: {fe_ox_thick[0]:.3f} GPa")
print(f"Thin-oxide coefficient, both faces: {coefficient_two:.3f}")
print(f"Thin-oxide coefficient, one face: {coefficient_one:.3f}")
print("NEGLECTED EFFECTS (change in size of oxide stress)")
print(f"Elastic metal stress at {T_lock:.0f} C: {s_m_lock:.4f} GPa")
print(f"Oxide stress if metal creeps freely to {T_lock:.0f} C: "
      f"{s_creep:.3f} GPa ({percent(s_creep):+.1f} %)")
print(f"Rough growth stress added: {growth:.1f} GPa "
      f"({percent(s_ox+growth):+.1f} %)")
print(f"Expansion difference larger by {expansion_error*1e6:.1f} 1e-6/K: "
      f"{percent(s_expansion):+.1f} %")
print(f"Oxide-to-metal volume ratio, pure aluminium: {volume_ratio:.2f}")
print(f"Metal left if {h_m:.0f} um was the start: {metal_left:.1f} um "
      f"({percent(s_consumed):+.2f} %)")
print(f"Faces 1.9 and 2.1 um, oxide stresses: {unequal[0]:.3f} and "
      f"{unequal[2]:.3f} GPa")
print(f"Faces 1.9 and 2.1 um, bending radius: "
      f"{1e-3/abs(curvature_unequal):.0f} mm")
print(f"Oxide on one face only, mean stress: {one[0]:.3f} GPa")
print(f"Edge zone, mean oxide stress off by over 5 %: at least {edge_zone:.0f} um")
print("every check passed")
```

Output:

```
INPUTS (material data are rough typical values)
Young's modulus, alumina: 380 GPa
Poisson's ratio, alumina: 0.24
Young's modulus, FeCrAl: 210 GPa
Poisson's ratio, FeCrAl: 0.30
Mean expansion, alumina: 8.5 1e-6/K
Mean expansion, FeCrAl: 15.0 1e-6/K
Metal thickness: 50 um
Oxide thickness per face: 2.0 um
Oxidation temperature: 1000 C
Final temperature: 25 C
RESULTS
Temperature change: -975 K
Biaxial modulus, alumina: 500.0 GPa
Biaxial modulus, FeCrAl: 300.0 GPa
Mismatch strain: -0.6338 %
Thick-substrate oxide stress: -3.169 GPa
Divisor: 1.1333
Oxide stress: -2.796 GPa = -2796 MPa
Metal stress: 0.2237 GPa = 224 MPa
Force per width, both oxides: -11.18 kN/m
Force per width, metal: 11.18 kN/m
Oxide per face for 5 % overestimate: 0.75 um
CHECKS BY OTHER ROADS
Disc centre, oxide stress: -2.796 GPa
Disc centre, metal stress: 0.2239 GPa
Thick-oxide test, oxide per face: 12.5 um
Thick-oxide test, formula: -1.728 GPa
Thick-oxide test, disc centre: -1.726 GPa
Thin-oxide coefficient, both faces: 2.000
Thin-oxide coefficient, one face: 4.002
NEGLECTED EFFECTS (change in size of oxide stress)
Elastic metal stress at 700 C: 0.0688 GPa
Oxide stress if metal creeps freely to 700 C: -1.936 GPa (-30.8 %)
Rough growth stress added: -0.3 GPa (+10.7 %)
Expansion difference larger by 0.5 1e-6/K: +7.7 %
Oxide-to-metal volume ratio, pure aluminium: 1.28
Metal left if 50 um was the start: 46.9 um (-0.78 %)
Faces 1.9 and 2.1 um, oxide stresses: -2.840 and -2.752 GPa
Faces 1.9 and 2.1 um, bending radius: 297 mm
Oxide on one face only, mean stress: -2.470 GPa
Edge zone, mean oxide stress off by over 5 %: at least 31 um
every check passed
```
